**Question.** The silica gate oxide of a transistor touches 0.5 M aqueous CaCl₂ at 300 K. In Bazant–Storey–Kornyshev theory, when does the liquid overscreen the wall, and how does the linear double-layer capacitance scale with each parameter?

**Answer.** Two crossovers matter. With $\delta=l_c/\lambda_D$, charge oscillations start at $\delta=1/2$, while the limiting capacitance laws intersect at $\delta=2$.

**Model and dimensions**

Let $x$ run from a flat wall into the liquid, with $\phi=0$ in the bulk. The permittivity $\varepsilon$ and correlation length $l_c$ are uniform, and

$$\varepsilon\,(l_c^2\partial_x^2-1)\,\phi''=\rho .$$

For a fully dissociated 2:1 salt of molar concentration $c$, linearising the Boltzmann factors for $2e|\phi|\ll k_BT$ gives

$$\rho=-\frac{\varepsilon\phi}{\lambda_D^2},\qquad \lambda_D^2=\frac{\varepsilon k_BT}{6N_Ace^2}.$$

The 6 is $2^2+2\cdot1^2$. The capacitance per area $C$ depends on $\varepsilon$, $\lambda_D$ and $l_c$, so $C\lambda_D/\varepsilon$ is a function of $\delta$ alone.

**Screening**

Inserting $e^{-kx}$ gives $l_c^2k^4-k^2+\lambda_D^{-2}=0$, hence

$$k^2=\frac{1\pm\sqrt{1-4\delta^2}}{2l_c^2}.$$

- **Small $\delta$:** $k_1\simeq(1+\delta^2/2)/\lambda_D$ and $k_2\simeq(1-\delta^2/2)/l_c$.
- **$\delta>1/2$:** $k=a\pm ib$, with $a=\sqrt{2\delta+1}/(2l_c)$ and $b=\sqrt{2\delta-1}/(2l_c)$. The half-wavelength $\pi/b$ diverges at the threshold.
- **Large $\delta$:** $a,b\simeq[1\pm1/(4\delta)]/\sqrt{2l_c\lambda_D}$, with the upper sign for $a$.

**Capacitance**

Take $\phi(0)=V$ and $\phi'''(0)=0$. For distinct roots,

$$\phi=V\,\frac{k_2^3e^{-k_1x}-k_1^3e^{-k_2x}}{k_2^3-k_1^3}.$$

For $\delta<1/2$ (real $k_2>k_1$) this keeps one sign. At $\delta=1/2$ it becomes $V(1+kx/3)e^{-kx}$, which also keeps one sign. Above the threshold, the charge beyond $x$, $\int_x^\infty\rho\,dx'$, is a damped sinusoid. Where it has the sign of the wall charge, the liquid nearer the wall carries more than the compensating charge: this is overscreening.

Neutrality gives the wall charge $q=-\int_0^\infty\rho\,dx=-\varepsilon\phi'(0)$, so

$$C=\frac qV=\varepsilon\frac{k_1k_2(k_1+k_2)}{k_1^2+k_1k_2+k_2^2}.$$

With $k_1k_2=1/(l_c\lambda_D)$ and $k_1^2+k_2^2=1/l_c^2$,

$$C=\frac{\varepsilon}{\lambda_D}\frac{\sqrt{1+2\delta}}{1+\delta}.$$

Expanding,

$$C\simeq\frac{\varepsilon}{\lambda_D}\left(1-\frac{\delta^2}{2}\right)\ (\delta\ll1),\qquad C\simeq\varepsilon\sqrt{\frac{2}{l_c\lambda_D}}\left(1-\frac{3}{4\delta}\right)\ (\delta\gg1).$$

The leading powers, varying one parameter at a time, are:

| Regime | $c$ | $\varepsilon$ | $T$ | $l_c$ |
|---|---|---|---|---|
| $\delta\ll1$ | $1/2$ | $1/2$ | $-1/2$ | $0$ |
| $\delta\gg1$ | $1/4$ | $3/4$ | $-1/4$ | $-1/2$ |

Small $\delta$ means small $c$ or $l_c$, or large $\varepsilon$ or $T$.

**Numbers for your interface**

I assume a relative permittivity of 80 and $l_c=$ 0.5 nm, so these are model results.

| Quantity | Value |
|---|---|
| $\lambda_D$ | 0.252 nm |
| $\delta$ | 1.99 |
| Decay length $1/a$ | 0.448 nm |
| Half-wavelength $\pi/b$ | 1.82 nm |
| $C$, full formula | 2.10 F/m² |
| $\varepsilon/\lambda_D$ | 2.82 F/m² |
| $\varepsilon\sqrt{2/(l_c\lambda_D)}$ | 2.82 F/m² |

Since $\delta^2\propto c$, oscillations begin at

$$c_{1/2}=\frac{\varepsilon k_BT}{24N_Ae^2l_c^2},$$

which is 0.0316 M. The capacitance laws cross at $16c_{1/2}$, or 0.506 M. Your solution lies between the two: the model overscreens, and both leading capacitance laws overestimate $C$.